# Thermal runaway of a silicon diode that reblocks after a surge: solution key

## Question

A diode carries a surge current and then has to block a fixed reverse voltage again. The instant of reblocking is $t=0$. From then on the device is described by one temperature $T$, a heat capacity $C$, a thermal resistance $R$ to a heat sink at constant temperature $T_a$, and a leakage power that grows exponentially with temperature:

$$C\,\frac{dT}{dt}=P_0\,e^{x}-\frac{T-T_a}{R},\qquad x=\frac{T-T_a}{T_c}. \tag{1}$$

Here $P_0$ is the leakage power at $T=T_a$, and $T_c$ is the temperature rise that multiplies the leakage power by $e$. The energy $E=C\,[T(0)-T_a]\ge 0$ is the surge heat still stored in the device at reblocking. Runaway means that $x$ diverges in the model, and the delay $t_d$ is the time from reblocking to that divergence. Let $RP_0/T_c<1/e$.

**(a)** Show by separation of variables that runaway follows if $E>E_c$, with

$$E_c=C\,T_c\,x_u,\qquad x_u=-W_{-1}\!\left(-\frac{RP_0}{T_c}\right), \tag{2}$$

and that just above the threshold

$$t_d\simeq\frac{RC}{x_u-1}\,\ln\frac{C\,T_c}{E-E_c}. \tag{3}$$

The sign $\simeq$ means that the ratio of the two sides tends to 1 as $E\to E_c$ from above. $W_0$ and $W_{-1}$ are the real branches of the Lambert function, which solves $We^{W}=z$, with $W_0\ge-1$ and $W_{-1}\le-1$.

**(b)** Derive both results again with differential inequalities in time, without integrating (1).

**(c)** State what each route assumes.

**(d)** A model silicon diode has the assumed parameters $C=$ 0.1 J/K, $R=$ 0.5 K/W, $T_c=$ 20 K and $P_0=$ 1 W. The heat sink is at 400 K. A surge of constant power lasts 10 ms and starts with the device at $T_a$. During the surge, heat leaves through $R$. Decide whether the diode blocks after surges that deposit 11 J and 12 J, and find the delay if it fails.

## Scaled form used in both routes

Let $\tau=RC$, $s=t/\tau$ and $p=RP_0/T_c$. Multiplying (1) by $R/T_c$ gives

$$\frac{dx}{ds}=f(x),\qquad f(x)=p\,e^{x}-x,\qquad x(0)=\frac{E}{C\,T_c}. \tag{4}$$

**[2 marks]**

## (a) Route 1: separation of variables

**Step 1: the stationary states.** The second derivative $f''=pe^{x}$ is positive, so $f$ is convex. Its minimum lies at $x_m=\ln(1/p)$, where $f(x_m)=1-\ln(1/p)$. Since $p<1/e$, this value is negative. Also $f(0)=p>0$, and $f\to\infty$ as $x\to\infty$. Hence $f$ has two zeros, $x_s<x_u$. Because $f(1)=pe-1<0$, they satisfy $0<x_s<1<x_u$.

At a zero, $pe^{x}=x$, which is the same as

$$(-x)\,e^{-x}=-p .$$

So $-x$ is a value of the Lambert function at $-p$. The zero below 1 belongs to the branch $W_0$ and the zero above 1 to the branch $W_{-1}$:

$$x_s=-W_0(-p),\qquad x_u=-W_{-1}(-p).$$

**[3 marks]**

**Step 2: the threshold.** The sign of $f$ gives the direction of motion.

- For $0\le x(0)<x_s$, $f>0$ and $x$ rises towards $x_s$.
- For $x_s<x(0)<x_u$, $f<0$ and $x$ falls towards $x_s$.
- For $x(0)=x_s$ or $x(0)=x_u$, $x$ stays constant.
- For $x(0)>x_u$, $f>0$ and $f$ increases with $x$, so $x$ grows beyond every bound.

Runaway therefore requires $x(0)>x_u$, that is $E>CT_cx_u=E_c$. This is (2). An answer with $W_0$ names the stable state $x_s$ and earns no mark for the threshold. **[2 marks]**

**Step 3: the delay as an integral.** For $x(0)>x_u$, separating the variables in (4) gives

$$t_d=\tau\int_{x(0)}^{\infty}\frac{dx}{p\,e^{x}-x}.$$

The integral converges at its upper end because the integrand falls as $e^{-x}/p$. Set $x=x_u+y$, $a=x_u-1$ and use $pe^{x_u}=x_u$. Then

$$t_d=\tau\int_{y_0}^{\infty}\frac{dy}{g(y)},\qquad g(y)=x_u(e^{y}-1)-y,\qquad y_0=\frac{E-E_c}{C\,T_c}. \tag{5}$$

For small $y$, $g(y)=ay+O(y^2)$, and this simple zero causes the logarithm. **[2 marks]**

**Step 4: splitting off the singular part.** Subtraction of fractions, with $g-a(e^{y}-1)=e^{y}-1-y$, gives the identity

$$\frac{1}{g(y)}=\frac{1}{a}\left[\frac{1}{e^{y}-1}-h(y)\right],\qquad h(y)=\frac{e^{y}-1-y}{(e^{y}-1)\,g(y)} .$$

The first term integrates in closed form:

$$\int_{y_0}^{\infty}\frac{dy}{e^{y}-1}=-\ln\!\left(1-e^{-y_0}\right).$$

The function $h$ is positive for $y>0$, tends to $1/(2a)$ as $y\to0$, and falls as $e^{-y}/x_u$ at large $y$. Its integral

$$J=\int_0^\infty h(y)\,dy$$

is thus finite and positive. Equation (5) becomes

$$t_d=\frac{\tau}{a}\left[-\ln\!\left(1-e^{-y_0}\right)-J+\int_0^{y_0}h(y)\,dy\right]. \tag{6}$$

**[3 marks]**

**Step 5: the limit.** As $y_0\to0$, $1-e^{-y_0}=y_0\,[1+O(y_0)]$, and the last integral in (6) vanishes. So

$$t_d=\frac{RC}{x_u-1}\left[\ln\frac{C\,T_c}{E-E_c}-J+o(1)\right]. \tag{7}$$

The logarithm diverges while $J$ stays fixed, which proves (3).

If failure is instead set at a finite level $x_f>x_u$, the delay is shorter by $\tau\int_{x_f}^{\infty}dx/f(x)$. This amount does not depend on $E$, so (3) still holds. **[2 marks]**

## (b) Route 2: differential inequalities in time

**Step 1: a reference level.** Choose a constant $q>1$ and write $x=q+y$. Equation (4) turns into

$$\frac{dy}{ds}=p\,e^{q}e^{y}-q-y .$$

Fix $q$ by the demand that $y=0$ be a solution: $pe^{q}=q$, or $qe^{-q}=p$. The derivative of $qe^{-q}$ is $(1-q)e^{-q}$, which is negative for $q>1$. The function falls from $1/e$ at $q=1$ to zero at infinity, so it takes the value $p<1/e$ once. From $(-q)e^{-q}=-p$ with $-q<-1$ it follows that $q=-W_{-1}(-p)=x_u$. **[2 marks]**

**Step 2: the sign of $y$ is conserved.** With this $q$,

$$\frac{dy}{ds}=q(e^{y}-1)-y=m(y)\,y,\qquad m(y)=q\,\frac{e^{y}-1}{y}-1,\qquad m(0)=q-1 .$$

The function $m$ is continuous. As long as the solution exists, it obeys

$$y(s)=y(0)\,\exp\!\left(\int_0^{s}m(y(s'))\,ds'\right).$$

The exponential factor is positive, so $y$ keeps its initial sign.

- If $y(0)<0$, then $x<q$ at all later times. Also $x$ cannot fall below zero, because $dx/ds=p>0$ at $x=0$. The solution is bounded, and there is no runaway.
- If $y(0)=0$, the device stays at $x=q$.
- If $y(0)>0$, then $m\ge q-1>0$ because $e^{y}-1\ge y$. The excess $y$ grows at least as fast as $e^{(q-1)s}$.

The boundary is $x(0)=q$, hence $E_c=CT_cq$, once Step 3 has shown that growth ends in a divergence at finite time. **[3 marks]**

**Step 3: an upper bound on the delay.** Let $y_0=y(0)>0$, $a=q-1$ and $w=1/y$. For $y\ge0$ the exponential series gives $e^{y}-1\ge y+y^2/2$. Therefore

$$\frac{dw}{ds}=-\frac{q(e^{y}-1)-y}{y^{2}}\le-a\,w-\frac q2 .$$

Multiplication by $e^{as}$ and integration from 0 to $s$ give

$$w(s)\le\left(\frac1{y_0}+\frac{q}{2a}\right)e^{-as}-\frac{q}{2a}.$$

The right side reaches zero at

$$s_+=\frac1a\ln\!\left(1+\frac{2a}{q\,y_0}\right).$$

A finite positive $y$ has $w>0$, so $y$ diverges no later than $s_+$. **[3 marks]**

**Step 4: a lower bound on the delay.** Let $v=1/(e^{y}-1)$, so that $e^{y}/(e^{y}-1)=1+v$. Then

$$\frac{dv}{ds}=-\frac{e^{y}\,[q(e^{y}-1)-y]}{(e^{y}-1)^2}=-q(1+v)+\frac{y\,e^{y}}{(e^{y}-1)^{2}} .$$

From $y\ge1-e^{-y}$ it follows that $ye^{y}\ge e^{y}-1$, so the last term is at least $v$. Hence

$$\frac{dv}{ds}\ge-a\,v-q,\qquad v(s)\ge\left(v(0)+\frac qa\right)e^{-as}-\frac qa .$$

The right side stays positive until

$$s_-=\frac1a\ln\!\left(1+\frac{a}{q\,(e^{y_0}-1)}\right).$$

Up to $s_-$, $v$ is positive and $y$ is finite. **[3 marks]**

**Step 5: the squeeze.** The two bounds enclose the delay:

$$\frac{\tau}{a}\ln\!\left(1+\frac{a}{q\,(e^{y_0}-1)}\right)\le t_d\le\frac{\tau}{a}\ln\!\left(1+\frac{2a}{q\,y_0}\right). \tag{8}$$

As $y_0\to0$, the logarithms on the left and right become $\ln(1/y_0)+\ln(a/q)$ and $\ln(1/y_0)+\ln(2a/q)$, up to terms that vanish. Divided by $\ln(1/y_0)$, both tend to 1. With $y_0=(E-E_c)/(CT_c)$ and $q=x_u$ this is (3). **[2 marks]**

**Cross-check of the routes.** Inserting (7) into (8) and letting $y_0\to0$ gives

$$\ln\frac{x_u}{2(x_u-1)}\le J\le\ln\frac{x_u}{x_u-1}. \tag{9}$$

## (c) What each route assumes

**Both routes** assume

- one temperature for the device, with constant $C$, $R$ and $T_a$;
- $RP_0/T_c<1/e$, so that a threshold exists;
- an energy $E$ counted as heat stored at $t=0$, with leakage as the sole heat source afterwards.

**Route 1** further assumes that the heating law does not contain time explicitly. Without this, the variables do not separate as in (5). It uses the full exponential law up to infinite $x$, and in return it yields the constant $J$.

**Route 2** needs a right-hand side smooth enough for a unique solution, and the two inequalities for $e^{y}$. Its delay bounds require less than the full law. If the leakage power above $x_u$ is at least $P_0e^{x}$, even with a dependence on time, the inequality for $w$ still holds and $s_+$ remains an upper bound. If the leakage power there is at most $P_0e^{x}$, the inequality for $v$ holds and runaway cannot come before $s_-$. The price is that $J$ is bracketed and not determined.

**[4 marks]**

## (d) Numbers for the model diode

**Threshold.** The parameters give $\tau=$ 50.0 ms and $p=$ 0.0250, which is below $1/e$. The stationary states are $x_s=$ 0.0256 and $x_u=$ 5.37. The critical stored energy is $E_c=$ 10.7 J, which corresponds to a device temperature of 507 K at reblocking. **[2 marks]**

**From deposited to stored energy.** Let the surge deposit $Q$ at constant power $Q/t_s$ during $t_s$. Heat put in at time $t'$ after the start of the surge has decayed by $e^{-(t_s-t')/\tau}$ at its end, so

$$E=\frac{Q}{t_s}\int_0^{t_s}e^{-(t_s-t')/\tau}\,dt'=Q\,\frac{\tau}{t_s}\left(1-e^{-t_s/\tau}\right).$$

The condition $E>E_c$ becomes

$$Q>Q_c=E_c\,\frac{t_s/\tau}{1-e^{-t_s/\tau}} .$$

Since $1-e^{-r}<r$ for $r>0$, $Q_c$ exceeds $E_c$. The two agree in the limit $t_s/\tau\to0$. Here $Q_c=$ 11.8 J. **[2 marks]**

**Decision.** The surge of 11 J leaves $E=$ 9.97 J. This is below $E_c$, and the diode blocks, although the deposited energy itself is above $E_c$. The surge of 12 J leaves $E=$ 10.9 J. This is above $E_c$, and the diode runs away. **[2 marks]**

**Delay.** For the second surge $y_0=$ 0.0684, and integral (5) gives $t_d=$ 29.6 ms. The bounds (8) are 28.9 ms and 36.7 ms, and they enclose this value. **[2 marks]**

**Approach to the threshold.** The prefactor in (3) is $\tau/(x_u-1)=$ 11.4 ms, and the constant is $J=$ 0.136, inside the interval (9). For three chosen excess energies the delays are:

| $E-E_c$ (J) | law (3) (ms) | law (7) without $o(1)$ (ms) | integral (5) (ms) |
|---|---|---|---|
| 0.2 | 26.3 | 24.8 | 25.5 |
| 0.02 | 52.7 | 51.1 | 51.2 |
| 0.002 | 79.0 | 77.5 | 77.5 |

In each row law (3) lies above the integral. By (7), each tenfold reduction of the excess energy near the threshold lengthens the delay by $\tau\ln(10)/(x_u-1)=$ 26.3 ms. **[2 marks]**